# Random Adsorption with Neighbour Exclusion on a Three-by-Three Grid: verification in Python

```python
"""Random adsorption with nearest-neighbour exclusion on an open 3x3 grid.

Result under test: the mean final number of molecules is 533/135.
Sites are numbered 0..8 by rows. block[v] is a bit mask of site v and all
sites closed by a molecule on v. A jammed pattern has no open site left.
Hand-derived fractions are compared with enumeration of all site orders and
with a continuous-time master equation. The example is a rough model of
tantalum pentachloride on a patch of nine hydroxyl sites.
"""
from collections import Counter
from fractions import Fraction as F
from functools import lru_cache
from itertools import permutations
from math import exp, factorial, hypot, pi, sqrt

import numpy as np
from scipy import constants as const
from scipy.linalg import expm

# Assumed parameters of the example
spacing = 0.45             # nm
diameter = 0.60            # nm
larger_diameter = 0.65     # nm
temperature = 523.0        # K
pressure = 0.01            # Torr
pulse = 0.5                # s
purge = 5.0                # s
reaction_probability = 0.01
attempt_frequency = 1e13   # 1/s
hop_barrier = 1.6          # eV
desorption_barrier = 2.0   # eV
dead_fraction = 0.05


def make_blocks(molecule_diameter):
    """Find closed sites from the overlap of discs on the grid."""
    masks = []
    for v in range(9):
        mask = 0
        for w in range(9):
            distance = spacing * hypot(v // 3 - w // 3, v % 3 - w % 3)
            if distance < molecule_diameter:
                mask |= 1 << w
        masks.append(mask)
    return tuple(masks)


def fill(order, masks):
    """Visit sites in order and occupy each one that is still open."""
    occupied = closed = 0
    for v in order:
        if not (closed >> v) & 1:
            occupied |= 1 << v
            closed |= masks[v]
    return occupied


block = make_blocks(diameter)
assert spacing < diameter < sqrt(2) * spacing
assert [m.bit_count() for m in block] == [3, 4, 3, 4, 5, 4, 3, 4, 3]


def enumerated_mean(sites):
    """Exact mean over every visiting order of a set of sites."""
    total = sum(fill(p, block).bit_count() for p in permutations(sites))
    return F(total, factorial(len(sites)))


@lru_cache(maxsize=None)
def recursive_mean(live, masks):
    """Exact mean from conditioning on the next occupied site."""
    if live == 0:
        return F(0)
    choices = [v for v in range(9) if (live >> v) & 1]
    later = sum(recursive_mean(live & ~masks[v], masks) for v in choices)
    return 1 + later / len(choices)


# Hand derivation from small pieces
path3 = 1 + F(1 + 0 + 1, 3)
star = F(1, 4) * 1 + F(3, 4) * 3
path5 = 1 + (2 * path3 + 2 * 1 + 2) / 5
second_choice = {2: 1 + star, 4: F(4), 5: F(2),
                 6: 1 + star, 7: F(2), 8: F(4)}
six_sites = sum(second_choice.values()) / 6
corner_total = 1 + six_sites
edge_total = 1 + path5
centre_total = F(5)
mean_hand = (4 * corner_total + 4 * edge_total + centre_total) / 9

# Small pieces against explicit enumeration
assert enumerated_mean((6, 7)) == 1
assert enumerated_mean((7, 8, 5)) == path3
assert enumerated_mean((4, 6, 7, 8)) == star
assert enumerated_mean((3, 6, 7, 8, 5)) == path5
remaining = (2, 4, 5, 6, 7, 8)
assert enumerated_mean(remaining) == six_sites
for v, value in second_choice.items():
    left = tuple(w for w in remaining if not (block[v] >> w) & 1)
    assert 1 + enumerated_mean(left) == value

# All 9! orders, sorted by first site and final pattern
histories = Counter()
for order in permutations(range(9)):
    histories[order[0], fill(order, block)] += 1
n_orders = sum(histories.values())
total_molecules = sum(n * m.bit_count() for (_, m), n in histories.items())
mean_enumerated = F(total_molecules, n_orders)
assert n_orders == factorial(9)
assert mean_enumerated == mean_hand == F(533, 135)
assert recursive_mean(511, block) == mean_enumerated
for first in range(9):
    expected = (centre_total if first == 4 else
                edge_total if first % 2 else corner_total)
    subtotal = sum(n * m.bit_count()
                   for (v, m), n in histories.items() if v == first)
    assert F(subtotal, factorial(8)) == expected

# Distribution of the final number and the distinct jammed patterns
size_counts = Counter()
for (_, mask), number in histories.items():
    size_counts[mask.bit_count()] += number
probability = {k: F(n, n_orders) for k, n in size_counts.items()}
p5_hand = F(1, 9) + F(4, 9) * (F(1, 3) + F(1, 3) * F(3, 4))
p4_hand = F(4, 9) * (F(1, 5) + F(2, 5) * F(2, 3))
p3_hand = 1 - p4_hand - p5_hand
assert probability == {3: p3_hand, 4: p4_hand, 5: p5_hand}
patterns = {mask for _, mask in histories}
pattern_sizes = Counter(m.bit_count() for m in patterns)
pattern_mean = F(sum(m.bit_count() for m in patterns), len(patterns))
assert pattern_mean != mean_hand
variance = sum(p * (k - mean_hand) ** 2 for k, p in probability.items())

# Continuous-time arrivals, with optional hops to neighbouring sites
states = [m for m in range(512)
          if all(not (m >> v) & 1 or m & block[v] == 1 << v
                 for v in range(9))]
state_index = {m: i for i, m in enumerate(states)}


def mean_after(time, arrival_rate, hop_rate):
    generator = np.zeros((len(states), len(states)))

    def add_transition(old, new, rate):
        i, j = state_index[old], state_index[new]
        generator[j, i] += rate
        generator[i, i] -= rate

    for mask in states:
        for v in range(9):
            if mask & block[v] == 0:
                add_transition(mask, mask | (1 << v), arrival_rate)
            if (mask >> v) & 1:
                rest = mask ^ (1 << v)
                for w in range(9):
                    is_neighbour = w != v and (block[v] >> w) & 1
                    if is_neighbour and rest & block[w] == 0:
                        add_transition(mask, rest | (1 << w), hop_rate)
    weights = expm(generator * time)[:, state_index[0]]
    assert abs(weights.sum() - 1) < 1e-10
    return float(np.dot(weights, [m.bit_count() for m in states]))


long_time_mean = mean_after(60.0, 1.0, 0.0)
assert abs(long_time_mean - float(mean_hand)) < 1e-9

# Example: arrival rate, density and neglected effects
mass = (180.948 + 5 * 35.45) * const.atomic_mass
flux = pressure * const.torr / sqrt(
    2 * pi * mass * const.k * temperature)
arrival = reaction_probability * flux * (spacing * 1e-9) ** 2
thermal_energy = const.k * temperature / const.e
hop = attempt_frequency * exp(-hop_barrier / thermal_energy)
desorption = attempt_frequency * exp(-desorption_barrier / thermal_energy)
mean = float(mean_hand)
patch_area = 9 * spacing ** 2
density = mean / patch_area
pulse_mean = mean_after(pulse, arrival, 0.0)
hop_mean = mean_after(pulse, arrival, hop)
purge_loss = mean * (1 - exp(-desorption * purge))
assert pulse_mean < mean

larger_block = make_blocks(larger_diameter)
assert larger_block[4] == 511
larger_mean = float(recursive_mean(511, larger_block))
dead_mean = sum((1 - dead_fraction) ** live.bit_count()
                * dead_fraction ** (9 - live.bit_count())
                * float(recursive_mean(live, block)) for live in range(512))

# Extended surface: random filling of a large periodic grid
side, runs = 60, 40
periodic_block = []
for v in range(side * side):
    row, col = divmod(v, side)
    closed_sites = {v, ((row + 1) % side) * side + col,
                    ((row - 1) % side) * side + col,
                    row * side + (col + 1) % side,
                    row * side + (col - 1) % side}
    periodic_block.append(sum(1 << w for w in closed_sites))
rng = np.random.default_rng(12345)
samples = [fill(rng.permutation(side * side).tolist(),
                periodic_block).bit_count() / side ** 2
           for _ in range(runs)]
extended = float(np.mean(samples))
extended_error = float(np.std(samples, ddof=1) / sqrt(runs))
patch_coverage = mean / 9
assert patch_coverage - extended > 10 * extended_error

print("Three-site path, mean molecules:", path3)
print("Three-leaf star, mean molecules:", star)
print("Five-site path, mean molecules:", path5)
print("Six sites after a corner, mean molecules:", six_sites)
print("Corner first, mean total:", corner_total)
print("Edge site first, mean total:", edge_total)
print("Centre first, total:", centre_total)
print(f"Mean final molecules: {mean_hand} = {mean:.4f}")
print("Site orders enumerated:", n_orders)
print("Molecules summed over all orders:", total_molecules)
for size in sorted(probability):
    print(f"Probability of {size} molecules: {probability[size]}"
          f" = {float(probability[size]):.4f};"
          f" patterns: {pattern_sizes[size]}")
print("Distinct jammed patterns:", len(patterns))
print(f"Unweighted pattern mean: {float(pattern_mean):.4f} molecules")
print(f"Standard deviation: {sqrt(variance):.4f} molecules")
print(f"Master-equation long-time mean: {long_time_mean:.6f} molecules")
print(f"Site spacing: {spacing:.2f} nm")
print(f"Diagonal spacing: {sqrt(2) * spacing:.3f} nm")
print(f"Molecular diameter: {diameter:.2f} nm")
print(f"Patch area: {patch_area:.4f} nm2")
print(f"Site density: {9 / patch_area:.3f} per nm2")
print(f"Mean tantalum density over patch area: {density:.3f} per nm2"
      f" = {density * 1e14:.3e} per cm2")
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor pressure: {pressure:.3f} Torr")
print(f"Reaction probability per hit: {reaction_probability:.3f}")
print(f"Reaction rate per open site: {arrival:.3f} per s")
print(f"Pulse length: {pulse:.1f} s; purge length: {purge:.1f} s")
print(f"Finite-pulse change: {pulse_mean - mean:.3e} molecules")
print(f"Attempt frequency: {attempt_frequency:.1e} per s")
print(f"Hop barrier: {hop_barrier:.1f} eV")
print(f"Hop rate per direction: {hop:.3e} per s")
print(f"Hopping change in pulse: {hop_mean - pulse_mean:.3e} molecules")
print(f"Desorption barrier: {desorption_barrier:.1f} eV")
print(f"Desorption rate: {desorption:.3e} per s")
print(f"Purge desorption loss: {purge_loss:.3e} molecules")
print(f"Dead-site fraction: {dead_fraction:.2f}")
print(f"Mean with dead sites: {dead_mean:.4f} molecules")
print(f"Larger diameter: {larger_diameter:.2f} nm")
print(f"Mean with diagonal exclusion: {larger_mean:.4f} molecules")
print(f"Patch coverage: {patch_coverage:.4f} per site")
print(f"Periodic grid: {side} x {side} sites, {runs} runs")
print(f"Extended-surface coverage: {extended:.4f} per site")
print(f"Its standard error: {extended_error:.5f} per site")
print(f"Extended-surface density: {extended / spacing ** 2:.3f} per nm2")
print(f"Extended relative to patch: {100 * (extended / patch_coverage - 1):.1f}"
      " percent")
print("success")
```

Printed output:

```
Three-site path, mean molecules: 5/3
Three-leaf star, mean molecules: 5/2
Five-site path, mean molecules: 37/15
Six sites after a corner, mean molecules: 19/6
Corner first, mean total: 25/6
Edge site first, mean total: 52/15
Centre first, total: 5
Mean final molecules: 533/135 = 3.9481
Site orders enumerated: 362880
Molecules summed over all orders: 1432704
Probability of 3 molecules: 19/45 = 0.4222; patterns: 8
Probability of 4 molecules: 28/135 = 0.2074; patterns: 1
Probability of 5 molecules: 10/27 = 0.3704; patterns: 1
Distinct jammed patterns: 10
Unweighted pattern mean: 3.3000 molecules
Standard deviation: 0.8888 molecules
Master-equation long-time mean: 3.948148 molecules
Site spacing: 0.45 nm
Diagonal spacing: 0.636 nm
Molecular diameter: 0.60 nm
Patch area: 1.8225 nm2
Site density: 4.938 per nm2
Mean tantalum density over patch area: 2.166 per nm2 = 2.166e+14 per cm2
Temperature: 523 K
Precursor pressure: 0.010 Torr
Reaction probability per hit: 0.010
Reaction rate per open site: 16.435 per s
Pulse length: 0.5 s; purge length: 5.0 s
Finite-pulse change: -5.399e-04 molecules
Attempt frequency: 1.0e+13 per s
Hop barrier: 1.6 eV
Hop rate per direction: 3.819e-03 per s
Hopping change in pulse: 2.356e-03 molecules
Desorption barrier: 2.0 eV
Desorption rate: 5.339e-07 per s
Purge desorption loss: 1.054e-05 molecules
Dead-site fraction: 0.05
Mean with dead sites: 3.8464 molecules
Larger diameter: 0.65 nm
Mean with diagonal exclusion: 2.8370 molecules
Patch coverage: 0.4387 per site
Periodic grid: 60 x 60 sites, 40 runs
Extended-surface coverage: 0.3642 per site
Its standard error: 0.00061 per site
Extended-surface density: 1.798 per nm2
Extended relative to patch: -17.0 percent
success
```
